# The two-dimensional hydrogenic exciton: levels, line strengths and band-edge enhancement: verification in Python

```python
"""
Two-dimensional hydrogenic exciton: test of
    E_n = -Ry/(n-1/2)^2,   |phi_n(0)|^2 = 1/(pi a^2 (n-1/2)^3),
    S(E) = 2/(1+exp(-2 pi sqrt(Ry/E))), which tends to 2 at the pair edge.
a, Ry : effective Bohr radius and Rydberg of the bulk exciton (same mass, eps)
E     : energy of relative motion measured from the free-pair edge
phi   : relative wavefunction in the plane; S : absorption / free-pair absorption
Internal units are a and Ry, so that H = -Laplacian - 2/r.
The second half sizes effects left out of the ideal model for a quantum well.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_jacobi

# ---------- diagonalization in a disc with a hard wall ----------
DISC_RADIUS = 80.0
BASIS_SIZE = 260
nodes, node_weights = np.polynomial.legendre.leggauss(600)
root = (nodes + 1) / 2
r = DISC_RADIUS * root**2                       # dense near the origin
dr = 2 * DISC_RADIUS * root * node_weights / 2


def disc_states(potential, m=0):
    """Energies, |phi(0)|^2 and radial functions (integral r phi^2 dr = 1)."""
    t = 2 * r / DISC_RADIUS - 1
    j = np.arange(BASIS_SIZE)[:, None]
    b = 1.0 + 2 * m
    poly = eval_jacobi(j, 2.0, b, t)
    slope = (j > 0) * (j + b + 3) / DISC_RADIUS * eval_jacobi(
        np.maximum(j - 1, 0), 3.0, b + 1, t)
    cut = 1 - r / DISC_RADIUS
    f = r**m * cut * poly
    df = r**m * (cut * slope - poly / DISC_RADIUS)
    if m > 0:
        df = df + m * r**(m - 1) * cut * poly
    norm = np.sqrt(np.sum(dr * r * f**2, axis=1))[:, None]
    f, df = f / norm, df / norm
    h = (df * dr * r) @ df.T + (f * dr * (r * potential + m * m / r)) @ f.T
    energy, c = np.linalg.eigh((h + h.T) / 2)
    at_origin = np.zeros(BASIS_SIZE)
    if m == 0:
        at_origin = eval_jacobi(j[:, 0], 2.0, b, -1.0) / norm[:, 0]
    return energy, (c.T @ at_origin)**2 / (2 * np.pi), c.T @ f


def enhancement(energy, origin_density):
    """Weight per unit energy at r=0 divided by the free value 1/(4 pi)."""
    e = energy
    spacing = (8 * (e[3:-1] - e[1:-3]) - (e[4:] - e[:-4])) / 12
    return e[2:-2], 4 * np.pi * origin_density[2:-2] / spacing


def sommerfeld(e):
    return 2 / (1 + np.exp(-2 * np.pi / np.sqrt(e)))


energy, density0, waves = disc_states(-2 / r)
for n in range(1, 5):
    nu = n - 0.5
    assert abs(energy[n - 1] + 1 / nu**2) < 1e-6
    assert abs(density0[n - 1] * np.pi * nu**3 - 1) < 1e-5
p_energy = disc_states(-2 / r, m=1)[0]
assert abs(p_energy[0] + 1 / 1.5**2) < 1e-6     # dark partner of n=2

# continuum weight, with a zero-potential control of the free value
e_mid, ratio = enhancement(energy, density0)
window = (e_mid > 0.15) & (e_mid < 18)
continuum_error = np.max(np.abs(ratio - sommerfeld(np.abs(e_mid)))[window])
assert continuum_error < 5e-3                   # finite level spacing
free_energy, free_density0, _ = disc_states(0 * r)
e_free, free_ratio = enhancement(free_energy, free_density0)
free_window = (e_free > 0.15) & (e_free < 18)
assert np.max(np.abs(free_ratio[free_window] - 1)) < 5e-3


# ---------- enhancement from outward integration, phi(0)=1 ----------
def integrated_enhancement(k, r_end=400.0):
    r0 = 1e-4
    start = [1 - 2 * r0 + (4 - k * k) / 4 * r0**2, -2 + (4 - k * k) / 2 * r0]
    sol = solve_ivp(lambda x, y: [y[1], -y[1] / x - (2 / x + k * k) * y[0]],
                    (r0, r_end), start, method="DOP853", rtol=1e-9, atol=1e-11)
    phi, dphi = sol.y[:, -1]
    u = np.sqrt(r_end) * phi
    du = np.sqrt(r_end) * (dphi + phi / (2 * r_end))
    q = np.sqrt(k * k + 2 / r_end + 1 / (4 * r_end**2))
    dq = (-2 / r_end**2 - 1 / (2 * r_end**3)) / (2 * q)
    amplitude2 = q / k * (u**2 + ((du + dq * u / (2 * q)) / q)**2)
    return 2 / (np.pi * k) / amplitude2         # free wave is J0(kr)


edge_k = 0.05
edge_numeric = integrated_enhancement(edge_k)
assert abs(edge_numeric - 2) < 1e-3             # slow-variation error at r_end
for k in (0.5, 2.0, 5.0):
    assert abs(integrated_enhancement(k) - sommerfeld(k * k)) < 1e-3

# ground-state size and kinetic energy
ground = waves[0]
mean_r2 = np.sum(dr * r**3 * ground**2)
kinetic = energy[0] + 2 * np.sum(dr * ground**2)
assert abs(mean_r2 - 3 / 8) < 1e-6 and abs(kinetic - 4) < 1e-5

# ---------- quantum-well example: meV and nm ----------
m_electron, m_hole, m_hole_low = 0.067, 0.20, 0.11
eps, width, gap = 12.5, 8.0, 1500.0
depth_e, depth_h = 250.0, 130.0
mz_heavy, mz_light = 0.35, 0.09
mu = m_electron * m_hole / (m_electron + m_hole)
mu_low = m_electron * m_hole_low / (m_electron + m_hole_low)
h2_2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21          # meV nm^2
bohr = 4 * np.pi * sc.epsilon_0 * eps * sc.hbar**2 / (
    mu * sc.m_e * sc.e**2) * 1e9
ry = h2_2m / (mu * bohr**2)

step = 0.04
z = step * np.arange(-500, 501)


def well_states(mass, depth):
    """Two lowest energies and the ground density of a finite square well."""
    v = np.where(np.abs(z) > width / 2, depth, 0.0)
    v[np.abs(np.abs(z) - width / 2) < 1e-6] = depth / 2
    hop = h2_2m / mass / step**2
    e, psi = eigh_tridiagonal(v + 2 * hop, -hop * np.ones(len(z) - 1),
                              select="i", select_range=(0, 1))
    return e, psi[:, 0]**2 / np.sum(psi[:, 0]**2) / step


e_el, dens_e = well_states(m_electron, depth_e)
e_hh, dens_h = well_states(mz_heavy, depth_h)
e_lh, _ = well_states(mz_light, depth_h)
outside_e = step * np.sum(dens_e[np.abs(z) > width / 2 + 1e-6])
separation = step * np.arange(len(z))
sep_density = 2 * step * np.correlate(dens_e, dens_h, "full")[len(z) - 1:]
mean_sep = step * np.sum(separation * sep_density)


def layer_potential(scale):
    """Coulomb energy averaged over both z densities, lengths times scale."""
    unit = scale / bohr
    x, wx = np.polynomial.legendre.leggauss(200)
    t_max = np.arcsinh(20.0 * unit / r)[:, None]
    t = t_max * (x + 1) / 2
    g = np.interp(r[:, None] * np.sinh(t) / unit, separation, sep_density)
    return -2 * np.sum(g / unit * t_max * wx / 2, axis=1)


thin_energy = disc_states(layer_potential(1e-3))[0][0]
thin_slope = (thin_energy + 4) / (1e-3 * mean_sep / bohr)
assert abs(thin_slope / 32 - 1) < 0.03          # next order in thickness
e_layer, d_layer, w_layer = disc_states(layer_potential(1.0))
assert 1 < -e_layer[0] < 4
layer_mid, layer_ratio = enhancement(e_layer, d_layer)
layer_edge = np.interp(0.2, layer_mid, layer_ratio)
layer_r2 = np.sum(dr * r**3 * w_layer[0]**2)

# in-plane field at which the top of the barrier reaches the level


def barrier_field(level):
    def top(f):
        return -minimize_scalar(lambda x: 2 / x + f * x, bounds=(0.01, 60),
                                method="bounded").fun
    return brentq(lambda f: top(f) - level, 0.01, 10)


field_ideal = barrier_field(energy[0])
assert abs(field_ideal - energy[0]**2 / 8) < 1e-4
to_kv_cm = ry / bohr * 10                       # 1 mV/nm = 10 kV/cm
field_layer = barrier_field(e_layer[0])

# Gaussian broadening: absorption at the edge in units of the free step
fwhm = 1.0
sigma = fwhm / ry / np.sqrt(8 * np.log(2))


def gauss(e):
    return np.exp(-e**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


nu_all = np.arange(1, 20001) - 0.5
line_part = np.sum(4 / nu_all**3 * gauss(1 / nu_all**2))
cont_part = quad(lambda e: sommerfeld(e) * gauss(e), 1e-9, 10 * sigma)[0]
assert abs(line_part + cont_part - 2) < 0.05    # discrete lines, finite width
ground_share = nu_all[0]**-3 / np.sum(nu_all**-3)

# ---------- printed numbers ----------
print(f"electron mass, in-plane hole mass (m0): {m_electron}, {m_hole:.2f}")
print(f"relative permittivity: {eps}; well width: {width} nm")
print(f"barriers, electron and hole: {depth_e:.0f}, {depth_h:.0f} meV")
print(f"hole masses along z, heavy and light (m0): {mz_heavy}, {mz_light}")
print(f"reduced mass: {mu:.5f} m0")
print(f"effective Bohr radius a: {bohr:.2f} nm")
print(f"effective Rydberg Ry: {ry:.3f} meV")
print("Ideal 2D lines, from diagonalization:")
for n in range(1, 5):
    print(f" n={n}: E = {energy[n-1]:.5f} Ry = {energy[n-1]*ry:.3f} meV; "
          f"pi a^2 |phi(0)|^2 = {np.pi*density0[n-1]:.5f}; "
          f"area = {4*np.pi*density0[n-1]*ry:.2f} meV x free step")
print(f"lowest p level (dark): {p_energy[0]:.5f} Ry")
print(f"share of n=1 in all bound-line strength: {100*ground_share:.1f} %")
print(f"S by outward integration at E = {edge_k**2:.4f} Ry: {edge_numeric:.4f}")
print(f"largest error of S in disc test, 0.15-18 Ry: {continuum_error:.1e}")
for e_mev in (5.0, 20.0, 100.0):
    print(f"S at {e_mev:.0f} meV above the edge: {sommerfeld(e_mev/ry):.4f}")
print(f"ideal rms pair distance: {np.sqrt(mean_r2)*bohr:.2f} nm")
print("Effects left out of the ideal model:")
print(f"mean |z_e - z_h|: {mean_sep:.3f} nm")
print(f"electron probability in barriers: {100*outside_e:.1f} %")
print(f"thin-layer slope of binding loss: {thin_slope:.2f} Ry per (sep/a)")
print(f"first-order binding loss at full width: {32*mean_sep/bohr:.2f} Ry")
print(f"binding with finite thickness: {-e_layer[0]:.3f} Ry"
      f" = {-e_layer[0]*ry:.2f} meV")
print(f"n=1 strength, finite thickness / ideal: {d_layer[0]/density0[0]:.3f}")
print(f"enhancement at 0.2 Ry, finite thickness: {layer_edge:.3f}")
print(f"rms pair distance, finite thickness: {np.sqrt(layer_r2)*bohr:.2f} nm")
print(f"ideal binding with hole mass {m_hole_low} m0: "
      f"{4*ry*mu_low/mu:.2f} meV")
print(f"electron subband spacing: {e_el[1]-e_el[0]:.1f} meV")
print(f"heavy-hole subband spacing: {e_hh[1]-e_hh[0]:.1f} meV")
print(f"heavy-light hole separation: {e_lh[0]-e_hh[0]:.1f} meV")
print(f"ideal kinetic energy / gap of {gap:.0f} meV: "
      f"{100*kinetic*ry/gap:.2f} %")
for temp in (10, 300):
    print(f"kT at {temp} K: {sc.k*temp/sc.e*1e3:.2f} meV")
print(f"edge absorption / free step, FWHM {fwhm} meV: "
      f"{line_part+cont_part:.3f} (lines {line_part:.3f}, "
      f"continuum {cont_part:.3f})")
print(f"barrier-removing field, ideal n=1: {field_ideal*to_kv_cm:.2f} kV/cm")
print(f"same, finite thickness: {field_layer*to_kv_cm:.2f} kV/cm")
print(f"overlap density 1/(pi <rho^2>), finite thickness: "
      f"{1e14/(np.pi*layer_r2*bohr**2):.2e} cm^-2")
print("success")
```

Printed output:

```
electron mass, in-plane hole mass (m0): 0.067, 0.20
relative permittivity: 12.5; well width: 8.0 nm
barriers, electron and hole: 250, 130 meV
hole masses along z, heavy and light (m0): 0.35, 0.09
reduced mass: 0.05019 m0
effective Bohr radius a: 13.18 nm
effective Rydberg Ry: 4.370 meV
Ideal 2D lines, from diagonalization:
 n=1: E = -4.00000 Ry = -17.481 meV; pi a^2 |phi(0)|^2 = 8.00000; area = 139.84 meV x free step
 n=2: E = -0.44444 Ry = -1.942 meV; pi a^2 |phi(0)|^2 = 0.29630; area = 5.18 meV x free step
 n=3: E = -0.16000 Ry = -0.699 meV; pi a^2 |phi(0)|^2 = 0.06400; area = 1.12 meV x free step
 n=4: E = -0.08163 Ry = -0.357 meV; pi a^2 |phi(0)|^2 = 0.02332; area = 0.41 meV x free step
lowest p level (dark): -0.44444 Ry
share of n=1 in all bound-line strength: 95.1 %
S by outward integration at E = 0.0025 Ry: 1.9999
largest error of S in disc test, 0.15-18 Ry: 6.9e-06
S at 5 meV above the edge: 1.9944
S at 20 meV above the edge: 1.8993
S at 100 meV above the edge: 1.5762
ideal rms pair distance: 8.07 nm
Effects left out of the ideal model:
mean |z_e - z_h|: 2.254 nm
electron probability in barriers: 5.2 %
thin-layer slope of binding loss: 31.80 Ry per (sep/a)
first-order binding loss at full width: 5.47 Ry
binding with finite thickness: 2.253 Ry = 9.85 meV
n=1 strength, finite thickness / ideal: 0.292
enhancement at 0.2 Ry, finite thickness: 1.361
rms pair distance, finite thickness: 12.14 nm
ideal binding with hole mass 0.11 m0: 14.50 meV
electron subband spacing: 123.2 meV
heavy-hole subband spacing: 32.3 meV
heavy-light hole separation: 19.1 meV
ideal kinetic energy / gap of 1500 meV: 1.17 %
kT at 10 K: 0.86 meV
kT at 300 K: 25.85 meV
edge absorption / free step, FWHM 1.0 meV: 2.015 (lines 1.015, continuum 1.000)
barrier-removing field, ideal n=1: 6.63 kV/cm
same, finite thickness: 2.10 kV/cm
overlap density 1/(pi <rho^2>), finite thickness: 2.16e+11 cm^-2
success
```
